# Choosing the solver, start and stopping rule for linear Boltzmann mobility

An electron in a GaAs quantum well at room temperature scatters mainly by absorbing or emitting polar optical phonons. Such a collision need not destroy the electron's forward velocity, since small changes of wave vector are favoured. A calculation that counts every collision as a complete loss therefore finds too low a mobility: in the example below, 4303 cm²/Vs instead of 7818 cm²/Vs. The cure is to solve the linear Boltzmann equation with its scattering-in term. An iterative solution needs a starting vector and a convergence threshold. With conjugate gradients and a zero start, the conductivity estimates approach the answer from below, and the residual controls the remaining error.

## The equation behind the setting

Atomic units are used in the algebra (\(\hbar=m_0=e=1\)), with \(T\) in energy units. States \(i\) are cells of equal weight \(w\), the number of states per area and spin. The rate from \(i\) into cell \(j\) is \(\Gamma_{ij}\), phonons stay in equilibrium, and \(f_i\) is the Fermi function. For an occupation \(g\), the collision term is

\[
C_i=\sum_j\left[g_j(1-g_i)\Gamma_{ji}-g_i(1-g_j)\Gamma_{ij}\right].
\]

Define \(P_{ij}=f_i(1-f_j)\Gamma_{ij}\). Detailed balance, \(\Gamma_{ij}/\Gamma_{ji}=e^{(E_i-E_j)/T}\), and \(f_i/(1-f_i)=e^{-(E_i-\mu)/T}\) give \(P_{ij}=P_{ji}\), so \(C=0\) at equilibrium.

Now set \(g_i=f_i+s_i^2\psi_i\), with \(s_i^2=f_i(1-f_i)\). To first order the outgoing term changes by \(P_{ij}[(1-f_i)\psi_i-f_j\psi_j]\), and the incoming term by the same expression with \(i,j\) exchanged. In their difference the products \(f\psi\) cancel:

\[
C_i=-\sum_jP_{ij}(\psi_i-\psi_j).
\]

A field \(F\) along \(x\) exerts the force \(-F\). The steady state obeys \(-Fv_i\,\partial f_i/\partial E=C_i\), where \(v_i\) is the \(x\) velocity. Since \(\partial f/\partial E=-s^2/T\), the left side is \(Fv_is_i^2/T\). Writing \(\psi=-(F/T)\chi\) removes the field:

\[
\sum_jP_{ij}(\chi_i-\chi_j)=s_i^2v_i .
\]

The current, with spin factor 2 and charge \(-1\), is \(-2w\sum_i v_is_i^2\psi_i\). Hence \(\sigma=(2w/T)\sum_i s_i^2v_i\chi_i\).

Let \(D_i=\sum_jP_{ij}\), treated also as a diagonal matrix, and \(x=D^{1/2}\chi\). Multiplying the equation by \(D^{-1/2}\) gives

\[
Ax=b,\quad A=1-K,\quad K=D^{-1/2}PD^{-1/2},\quad b=D^{-1/2}s^2v,
\]

and \(\sigma=c\,b\cdot x\) with \(c=2w/T\). Dropping \(K\) gives \(x=b\), or \(\chi_i=v_i\tau_i\) with \(\tau_i=s_i^2/D_i\). This is the relaxation-time approximation meant here.

## Why the equation is solvable

Using the symmetry of \(P\),

\[
x\cdot Ax=\sum_iD_i\chi_i^2-\sum_{ij}P_{ij}\chi_i\chi_j
=\tfrac12\sum_{ij}P_{ij}(\chi_i-\chi_j)^2\ge0 .
\]

The form vanishes when \(\chi\) is constant within each set of states connected by scattering. Each such set conserves its particle number and gives one null vector, \(D^{1/2}\) times a constant. Its product with \(b\) is \(\sum s_i^2v_i\) over the set. This is zero if states of equal energy and opposite velocity belong to the same set, as they do here. A symmetric matrix can reach every vector orthogonal to its null space, so a solution \(x_*\) exists. Adding a null vector to it leaves \(b\cdot x_*\) unchanged.

The same calculation with a plus sign gives \(x\cdot(1+K)x=\frac12\sum P_{ij}(\chi_i+\chi_j)^2\ge0\). The eigenvalues of \(A\) thus lie between 0 and 2.

## Why a zero start gives a rising estimate

Let \(r_n=b-Ax_n\) and \(p_0=r_0\). Until the residual vanishes, conjugate gradients use

\[
\alpha_n=\frac{|r_n|^2}{p_n\cdot Ap_n},\quad x_{n+1}=x_n+\alpha_np_n,\quad r_{n+1}=r_n-\alpha_nAp_n,
\]
\[
\beta_n=\frac{|r_{n+1}|^2}{|r_n|^2},\qquad p_{n+1}=r_{n+1}+\beta_np_n .
\]

Two properties follow by induction: different residuals are orthogonal, and \(p_m\cdot Ap_n=0\) for \(m\ne n\). Suppose both hold up to index \(n\). Then

\[
r_{n+1}\cdot r_m=r_n\cdot r_m-\alpha_np_n\cdot Ar_m .
\]

Insert \(r_m=p_m-\beta_{m-1}p_{m-1}\), or \(r_0=p_0\). For \(m<n\) both terms vanish. For \(m=n\) the result is \(|r_n|^2-\alpha_np_n\cdot Ap_n=0\). Next, with \(Ap_m=(r_m-r_{m+1})/\alpha_m\),

\[
p_{n+1}\cdot Ap_m=\frac{r_{n+1}\cdot(r_m-r_{m+1})}{\alpha_m}+\beta_np_n\cdot Ap_m .
\]

This vanishes for \(m<n\). For \(m=n\) it is \((-|r_{n+1}|^2+\beta_n|r_n|^2)/\alpha_n=0\), which completes the induction.

The denominator of \(\alpha_n\) is positive. Each \(p_n\) lies in the range of \(A\), where \(A\) is positive definite. It is nonzero because \(r_n\) is orthogonal to \(p_{n-1}\), a combination of earlier residuals, so that \(p_n\cdot r_n=|r_n|^2\).

For \(x_0=0\) we have \(b=r_0=r_n+\sum_{m<n}\alpha_mAp_m\). Taking the product with \(p_n\) removes the sum, so \(b\cdot p_n=|r_n|^2\) and

\[
b\cdot x_{n+1}-b\cdot x_n=\alpha_n|r_n|^2>0 .
\]

Every step before termination raises the conductivity. The residuals are mutually orthogonal, so in an invariant subspace of dimension \(d\) containing \(b\) there can be at most \(d\) nonzero ones. In exact arithmetic the method therefore stops after at most \(d\) steps, with \(r=0\) and the exact discrete conductivity.

There is also a variational reading. Define \(Q(x)=2b\cdot x-x\cdot Ax\). Substituting \(b=Ax_*\) and completing the square,

\[
Q(x)=b\cdot x_*-(x_*-x)\cdot A(x_*-x).
\]

So \(cQ\) never exceeds the exact conductivity. The gradient of \(Q\) is \(2r\). At \(x_n\) it is orthogonal to the \(n\) earlier residuals. By the recursion these are combinations of \(b,Ab,\dots,A^{n-1}b\), and being nonzero and mutually orthogonal they span the whole space of those vectors, called the Krylov space. So \(x_n\) maximises \(Q\) there. Since \(x_n\) itself lies in that space, \(x_n\cdot r_n=0\). Hence \(x_n\cdot Ax_n=b\cdot x_n\) and \(Q(x_n)=b\cdot x_n\). The gap to the exact value is the quadratic error term above.

## What the threshold controls

Let \(\lambda_{\min}\) and \(\lambda_{\max}\) be the extreme eigenvalues of \(A\) in an invariant subspace that contains \(b\) and no null vector, and let \(\kappa=\lambda_{\max}/\lambda_{\min}\). With \(e=x_*-x_n\) taken in that subspace, \(r_n=Ae\). Expanding in eigenvectors gives

\[
b\cdot x_*-b\cdot x_n=e\cdot Ae\le\frac{|r_n|^2}{\lambda_{\min}} .
\]

Also \(b\cdot x_*\ge |b|^2/\lambda_{\max}\). If the threshold is \(|r_n|\le\epsilon|b|\), division yields

\[
\frac{\sigma-\sigma_n}{\sigma}\le\kappa\,\epsilon^2 .
\]

The conductivity error is quadratic in the residual. For \(\kappa=4.05\), as in the example, \(\epsilon=10^{-3}\) guarantees a relative error below about \(4\times10^{-6}\). The norm is that of the symmetrised residual; a threshold on another vector needs its own conversion. If \(\lambda_{\min}\) is estimated by a Rayleigh quotient \(y\cdot Ay/|y|^2\) within the subspace, the estimate cannot lie below the true value. The resulting error figure is then an estimate, not a bound.

The number of steps can be bounded too. The error in the Krylov space is \(e=q(A)x_*\), where \(q\) is a polynomial of degree at most \(n\) with \(q(0)=1\). Because \(x_n\) makes the gap smallest, any such \(q\) gives an upper bound \(\max_\lambda q(\lambda)^2\,b\cdot x_*\). Choose the Chebyshev polynomial

\[
q(\lambda)=\frac{T_n\!\left(\frac{\lambda_{\max}+\lambda_{\min}-2\lambda}{\lambda_{\max}-\lambda_{\min}}\right)}{T_n\!\left(\frac{\kappa+1}{\kappa-1}\right)} .
\]

Its numerator is at most 1 in size. With \(u=(\sqrt\kappa+1)/(\sqrt\kappa-1)\), the lower argument is \((u+u^{-1})/2\), so the denominator is \((u^n+u^{-n})/2\ge u^n/2\). Thus

\[
\frac{\sigma-\sigma_n}{\sigma}\le4\left(\frac{\sqrt\kappa-1}{\sqrt\kappa+1}\right)^{2n}.
\]

## Conjugate gradients or plain iteration

Plain iteration repeats \(x\to b+Kx\). From zero, its \(n\)th iterate is \(y_n=\sum_{j<n}K^jb\), with conductivity \(cS_n\), where \(S_n=\sum_{j<n}b\cdot K^jb\). Its residual is \(K^nb\). Therefore

\[
y_n\cdot Ay_n=y_n\cdot b-y_n\cdot K^nb=S_n-(S_{2n}-S_n),
\]

and \(Q(y_n)=2S_n-2S_n+S_{2n}=S_{2n}\). Since \(y_n\) lies in the space over which \(x_n\) maximises \(Q\),

\[
b\cdot x_n\ge S_{2n}.
\]

In exact arithmetic, \(n\) conjugate-gradient steps are at least as good as \(2n\) terms of the plain series.

The first step can be written out. With \(\rho=b\cdot Kb/|b|^2\),

\[
b\cdot x_1=\frac{|b|^4}{b\cdot Ab}=\frac{S_1}{1-\rho},\qquad S_2=S_1(1+\rho).
\]

When \(\rho>0\), collisions return some forward velocity on average, and the relaxation-time value \(S_1\) lies below the first estimate. For isotropic elastic scattering \(Kb=0\): the first step is exact and both methods agree.

## A quantum-well channel

The example is a 10 nm well with hard walls at 300 K, holding \(5\times10^{11}\) electrons per cm² in one parabolic subband. Rough values typical of GaAs are used: mass 0.067, phonon energy \(\omega=0.036\) eV, dielectric constants \(\varepsilon_\infty=10.9\) and \(\varepsilon_s=12.9\), deformation potential \(\Xi=8\) eV, mass density 5300 kg/m³ and sound speed 5200 m/s.

Integrating the bulk polar coupling over the phonon wave vector across the well gives, per unit area,

\[
M^2(q)=\frac{\pi\omega}{q}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)H(q),
\]

where \(H\) is the average of \(e^{-q|z-z'|}\) over two copies of the well density. For \(N_\theta\) angles and energy spacing \(\Delta\), \(w=m\Delta/(2\pi N_\theta)\). The golden rule \(2\pi M^2w/\Delta\) becomes \(mM^2/N_\theta\), times \(N\) for absorption or \(N+1\) for emission, with \(N\) the Bose occupation. Acoustic scattering is taken as elastic, with \(M^2=3\Xi^2T/(2Wc_l)\), where \(W\) is the width and \(c_l\) the density times the squared sound speed. Alone it gives \(\tau=1/(mM^2)\) and a mobility \(\tau/m\) of about 71,000 cm²/Vs, so polar phonons dominate the result. Piezoelectric scattering is left out; with a typical GaAs coupling coefficient of 0.052 and no screening it would lower the total mobility by about 3%.

The grid has 48 energies up to 0.432 eV and 32 angles, or 1536 states. Its spacing is a quarter of the phonon energy, so the states form four separate ladders and \(A\) has four null vectors. The source \(b\) varies as \(\cos\theta\), and isotropy keeps all iterates in that 48-dimensional sector. Diagonalisation there gives eigenvalues from 0.396 to 1.604. They are symmetric about 1 because isotropic elastic scattering, though it enters \(D\), contributes nothing to \(K\) in this sector: \(K\) then connects neighbouring rungs alone, and reversing the sign on alternate rungs reverses \(K\).

Diagonalising the full matrix gives the exact discrete mobility \(\sigma/n_e=7818.40\) cm²/Vs, where \(n_e\) is the electron density. The sheet conductance is 0.626 mS. The table is in cm²/Vs; its digits describe the solver, not the material.

| \(n\) | CG | gap | bound | \(S_{2n}\) |
|---|---|---|---|---|
| 1 | 7187.58 | 631 | 1634 | 6029.84 |
| 2 | 7756.87 | 61.5 | 115 | 7366.59 |
| 3 | 7812.15 | 6.25 | 12.7 | 7698.65 |
| 4 | 7817.70 | 0.697 | 1.35 | 7785.57 |
| 5 | 7818.32 | 0.083 | 0.160 | 7809.15 |
| 6 | 7818.39 | 0.011 | 0.020 | 7815.73 |

The relaxation-time value, 4302.9, lies 45% below the exact one. From \(S_2/S_1=6029.84/4302.91\) we get \(\rho=0.4013\), and \(4302.9/(1-0.4013)\) reproduces the first estimate, about 7187. One step recovers most of the missing conductivity.

The Chebyshev factor per step is 0.113. Successive gap ratios in the table run from about 0.10 to 0.13. Some exceed 0.113, which is allowed, since the bound restricts the accumulated error with its prefactor 4 and not each step. A relative error below \(10^{-6}\) takes 7 conjugate-gradient steps or 22 terms of the plain series.

A finer grid of 144 energies and 256 angles gives 7809 cm²/Vs, so the coarse grid is 0.12% high relative to it. Further refinement lowers the value by about 1 cm²/Vs more, to 7808, which puts the coarse grid 0.14% high. After three steps the solver error is 0.08%. Further steps solve the discrete problem more accurately but do not remove the grid error. A rising sequence gives a lower bound to the discrete value, not to the continuum mobility.

## Starting from an earlier solution

In a temperature sweep it is natural to reuse the previous \(\chi\). Then \(b=r_0+Ax_0\), and the earlier argument gives

\[
b\cdot p_n=|r_n|^2+x_0\cdot Ap_n .
\]

The last term can be negative, so \(b\cdot x_n\) may fall. The functional still rises, because

\[
Q(x_{n+1})-Q(x_n)=2\alpha_nr_n\cdot p_n-\alpha_n^2p_n\cdot Ap_n=\alpha_n|r_n|^2 .
\]

Starting the 300 K problem from the 250 K solution, at fixed density, gives \(b\cdot x\) values equivalent to 9608, 8231, 7879 and 7824 cm²/Vs. They fall towards the answer. The corresponding values of \(Q\) are 7354, 7751, 7813 and 7818 cm²/Vs, and they rise.

For a nonzero start, report \(Q=b\cdot x+x\cdot r\). It costs one more scalar product, and its error is quadratic in \(e\), while that of \(b\cdot x\) is linear. The saving here is about one step: the warm start reaches 7751 after one step, the zero start 7757 after two.

## When the estimate does not rise

With a zero start and a modest \(\kappa\), as here, a fall larger than rounding points to a broken assumption. When \(\kappa\) is large, rounding can destroy the orthogonality of the residuals, and \(b\cdot x_n\) may then fall by far more than the rounding level even in a valid problem, for instance by a few parts in \(10^5\) at \(\kappa\) of order \(10^4\) to \(10^5\). Four cases lie outside the proof and should be checked.

- **Broken detailed balance.** If energy conservation is smeared, \(E_i-E_j\) differs from the phonon energy, but the ratio of emission to absorption stays \((N+1)/N=e^{\omega/T}\). Then \(P\) is not symmetric. Compute each \(P_{ij}\) once and use the same value for \(P_{ji}\); reusing the rate \(\Gamma_{ij}\) would not restore the symmetry.
- **Unequal cells.** With weights \(w_i\), the symmetric matrix is \(w_iP_{ij}\). The source and \(D\) must carry the same weights.
- **An off-diagonal conductivity.** The product of the solution for a field along \(y\) with the source for \(x\) has no fixed sign of gain. The proof covers diagonal elements.
- **A magnetic field.** It adds an antisymmetric term to the operator, for which this method is not designed.

A rising sequence does not show that the rates are right. In exact arithmetic, any symmetric, nonnegative \(P\) with a solvable source produces one.

## How far the model number can be trusted

Room-temperature mobilities of several thousand cm²/Vs are typical of good GaAs-based channels, and the result is of that size. Real wells have finite barriers, rough interfaces, dopants and a nonparabolic band. On the fine grid, with density, width and temperature fixed, single changes move the mobility from 7809 cm²/Vs as follows. Static screening of the polar coupling gives 9726 with \(\varepsilon_s\) as the background of the electron response, and about 10,060 with \(\varepsilon_\infty\). Two rough interfaces, 0.3 nm high with 5 nm correlation length, give 6216. A dopant sheet as dense as the electrons, behind a 15 nm spacer, gives 7587. A mass raised to 0.074 for motion in the plane, from a rough nonparabolicity of 0.6 per eV, gives 6907; the confinement energy is left unchanged, here and in the combined value. All four together give 6383, or 18% below the model. These values keep the hard walls. Finite barriers of 0.2 to 0.3 eV act in the opposite direction: the wave function spreads, \(H\) and the acoustic overlap fall, and with all electrons still held in one subband the mobility rises from 7809 to roughly 9300–9800 cm²/Vs. The screening used is the static, long-wavelength response. Electrons screen less at shorter wavelengths, and at the phonon frequency their response may even strengthen the coupling. The value 9726 therefore shows only the static limit, and the combined value shares this uncertainty. The roughness potential was left unscreened, which overstates its effect.

Electron–electron scattering can be bracketed. Its linearised form adds a positive semidefinite \(B\) to \(A\). If momentum is conserved in the parabolic band, \(B\) annihilates \(x_v=D^{1/2}v\), a rigid drift. Subtracting \(x\cdot Bx\) from \(Q\) cannot raise its maximum, while the trial vector \(tx_v\) is unaffected by \(B\). Maximising over \(t\) gives

\[
\frac{(b\cdot x_v)^2}{x_v\cdot Ax_v}\le\frac{\sigma}{c}\le b\cdot x_* .
\]

For the coarse grid, without the four changes above, the bracket runs from 6342 to 7818 cm²/Vs. Its width of 19%, relative to the upper end, far exceeds the solver error after two steps.

For some other omissions the program gives only indicators, not mobility changes. With hard walls, the second subband would hold about 0.2% of the electrons, and some 5% of the conductance comes from energies at which a phonon could lift an electron into the second subband. The L valleys would hold about 0.3% if their own confinement energy is left out, and less with it. Finite barriers of 0.2 to 0.3 eV roughly halve the subband splitting. The second subband then holds several per cent of the electrons, and a third or more of the conductance lies above that threshold, so a real well of this width needs at least two subbands. The broadening \(\hbar/\tau\) is 2.2 meV if \(\tau\) is inferred from the mobility. The total collision rate \(D_i/s_i^2\), which sets the level width, is higher. It gives about 3.6 meV when averaged over the electrons, and 4.0 meV when inferred from the relaxation-time mobility, against a thermal energy of 25.9 meV. Drift reaches a tenth of the thermal speed \(\sqrt{2T/m}\) at about 0.5 kV/cm, so this linear mobility should not be carried unchanged into the high fields of a short transistor.

For this channel, a zero start and three steps bring the solver error below the grid error. For another material or energy range, determine \(\kappa\) anew, choose \(\epsilon\) so that \(\kappa\epsilon^2\) lies somewhat below the measured grid error, and refine the grid before reducing \(\epsilon\) further.
